# Why equal biaxial strain selects no in-plane axis of magnetization

A thin magnetic film with no preferred direction in its plane is bonded to a piezoelectric plate that is poled along its normal. A voltage across the plate makes it contract equally in all in-plane directions, and the film contracts with it. The film is magnetostrictive, so its magnetic energy responds to strain. Yet if the magnetization lies in the plane, held by a weak guide field, it does not turn. The same voltage does change the field needed to pull the magnetization out of the plane.

The reason is that magnetostriction responds to differences of strain between directions. Equal biaxial strain makes no difference between one in-plane direction and another, but it does distinguish the plane from the normal.

## The energy that couples strain to magnetization

Let \(z\) be the film normal and \(\mathbf m\) the unit vector along a uniform magnetization, with polar angle \(\theta\) from \(z\) and azimuth \(\phi\) in the plane. The strains \(e_{ij}\) are tensor components, positive for extension. The film is taken to be elastically and magnetically isotropic, with shear modulus \(\mu\), Young's modulus \(E\) and Poisson ratio \(\nu\). Its elastic energy density is

\[
f_{\rm el}=\tfrac12c_{12}\Big(\sum_i e_{ii}\Big)^2+\mu\sum_{ij}e_{ij}^2,\qquad c_{11}=c_{12}+2\mu .
\]

To first order in strain and second order in \(\mathbf m\), isotropy leaves one coupling that depends on the direction of \(\mathbf m\):

\[
f_{\rm me}=B\sum_{ij}e_{ij}\left(m_im_j-\tfrac13\delta_{ij}\right).
\]

The subtracted third removes a volume term that does not depend on direction.

The constant \(B\) follows from the saturation magnetostriction \(\lambda_s\), the elongation of a free body along its magnetization. In a free body the derivative of the total energy with respect to each strain vanishes:

\[
c_{12}\,\delta_{ij}\sum_k e_{kk}+2\mu e_{ij}+B\left(m_im_j-\tfrac13\delta_{ij}\right)=0 .
\]

Setting \(i=j\) and summing removes the last term, because \(\mathbf m\) has unit length. What remains is \((3c_{12}+2\mu)\sum_k e_{kk}=0\), so the volume is unchanged. Then \(e_{ij}=-(B/2\mu)(m_im_j-\delta_{ij}/3)\). Along \(\mathbf m\) the bracket equals \(2/3\), which gives

\[
\lambda_s=-\frac{B}{3\mu},\qquad B=-3\mu\lambda_s .
\]

A material with positive \(\lambda_s\) has negative \(B\), and its energy falls when \(\mathbf m\) lies along a stretched direction.

## Why the azimuth feels nothing

Put \(\mathbf m=(\cos\phi,\sin\phi,0)\). The plate fixes \(e_{xx}\), \(e_{yy}\) and \(e_{xy}\). The strains involving \(z\) are free, but with \(m_z=0\) their coupling does not contain \(\phi\). The azimuthal energy is therefore

\[
f=\text{const}+B\left(e_{xx}\cos^2\phi+e_{yy}\sin^2\phi+2e_{xy}\sin\phi\cos\phi\right).
\]

With \(\cos^2\phi=(1+\cos2\phi)/2\), \(\sin^2\phi=(1-\cos2\phi)/2\) and \(2\sin\phi\cos\phi=\sin2\phi\), and with the average strain absorbed in the constant,

\[
f=\text{const}+B\left[\frac{e_{xx}-e_{yy}}2\cos2\phi+e_{xy}\sin2\phi\right].
\]

Equal biaxial strain means \(e_{xx}=e_{yy}=e_0\) and \(e_{xy}=0\). Both terms vanish, and so does the torque \(-\partial f/\partial\phi\). A larger voltage does not help, since it multiplies zero.

The result does not depend on stopping at first order in strain. Let \(F(S,\mathbf m)\) be the energy for imposed in-plane strain \(S\), after the free strains have relaxed. If the film is isotropic about \(z\), turning the strain and the magnetization together by a rotation \(R\) changes nothing: \(F(RSR^{T},R\mathbf m)=F(S,\mathbf m)\). Equal biaxial strain is \(e_0\) times the in-plane unit matrix, so \(RSR^{T}=S\). Hence \(F(S,R\mathbf m)=F(S,\mathbf m)\): all azimuths have equal energy at a given \(\theta\). No expansion in strain was used.

## Why the normal direction does feel it

The top surface is free, so the film can change its thickness. Write \(q=m_z^2-\tfrac13\). Since \(m_x^2+m_y^2-\tfrac23=-q\), the terms containing \(e_0\) and \(e_{zz}\) are

\[
f=(c_{11}+c_{12})e_0^2-Be_0q+\tfrac12c_{11}e_{zz}^2+(2c_{12}e_0+Bq)e_{zz}.
\]

Minimizing over \(e_{zz}\) gives

\[
e_{zz}=-\frac{2c_{12}e_0+Bq}{c_{11}} .
\]

For an isotropic solid \(c_{12}/c_{11}=\nu/(1-\nu)\). The part of \(e_{zz}\) imposed by the plate is thus \(-2\nu e_0/(1-\nu)\): a film compressed in its plane grows thicker. Putting the minimum back leaves

\[
f=(c_{11}+c_{12})e_0^2-Be_0q-\frac{(2c_{12}e_0+Bq)^2}{2c_{11}} .
\]

The cross term of the square is \(-2c_{12}e_0Bq/c_{11}\). Together with \(-Be_0q\) it gives the part that contains both strain and magnetization:

\[
-Be_0q\left(1+\frac{2\nu}{1-\nu}\right)=-Be_0\frac{1+\nu}{1-\nu}\,q .
\]

Define the perpendicular anisotropy \(K\) by an energy \(K\sin^2\theta\), which equals a constant minus \(Km_z^2\). Positive \(K\) favours the normal. Comparing coefficients of \(m_z^2\), and using \(B=-3\mu\lambda_s\) with \(\mu=E/[2(1+\nu)]\),

\[
\Delta K=Be_0\frac{1+\nu}{1-\nu}=-\frac32\lambda_s\frac{Ee_0}{1-\nu}=-\frac32\lambda_s\sigma .
\]

Here \(\sigma=Ee_0/(1-\nu)\) is the biaxial stress, from \(e_0=(\sigma-\nu\sigma)/E\). For positive \(\lambda_s\), compression favours the normal and tension favours the plane.

The effect has two parts: the direct in-plane strain, \(Be_0\), and the thickness change, \(2\nu Be_0/(1-\nu)\). The first survives at \(\nu=0\). If the normal strain were instead forced to equal \(e_0\), all directions would be strained alike and this coupling would give no anisotropy at all.

Some terms of order \(B^2\) remain. One is \(-B^2q^2/(2c_{11})\). The other comes from the free shears: minimizing \(2\mu e_{xz}^2+2Be_{xz}m_xm_z\), and the same for \(y\), adds \(-B^2m_z^2(1-m_z^2)/(2\mu)\). Neither contains \(e_0\) or \(\phi\), so they alter neither conclusion.

## How large the effect is

Take rough values for an ultrathin CoFeB film on a PZT plate: \(E=160\) GPa, \(\nu=0.30\), \(\lambda_s=30\) ppm, magnetization \(M_s=1000\) kA/m, thickness \(t=1.5\) nm and interface anisotropy 0.90 mJ/m². The plate has \(d_{31}=-200\) pm/V and is driven along its polarization at 0.020 MV/cm, which is 400 V across 0.20 mm. With full strain transfer,

\[
e_0=(-200\times10^{-12})(2.0\times10^6)=-4.0\times10^{-4},
\]

or −400 ppm. The stress is \(160\ \text{GPa}\times(-4.0\times10^{-4})/0.70=-91.4\) MPa, and

\[
\Delta K=1.5\times(30\times10^{-6})\times91.4\ \text{MPa}=4.1\ \text{kJ/m}^3 .
\]

The direct strain supplies 2.2 kJ/m³ and the thickness change 1.9 kJ/m³.

The interface term contributes \(0.90\ \text{mJ/m}^2/1.5\ \text{nm}=600\) kJ/m³ in favour of the normal. The demagnetizing energy \(\tfrac12\mu_0M_s^2=628.3\) kJ/m³ opposes it. The unstrained film has \(K=-28.3\) kJ/m³, and the strained film \(-24.2\) kJ/m³. Both prefer the plane, so at zero field the voltage produces no visible motion.

A perpendicular field reveals the change. For flux density \(b\) along \(z\), the energy is \(|K|m_z^2-M_sbm_z\), with minimum at

\[
m_z=\frac{M_sb}{2|K|}
\]

until \(m_z\) reaches one. The saturation field \(2|K|/M_s\) falls from 56.6 to 48.4 mT. At a fixed 30 mT, \(m_z\) rises from \(30/56.6=0.53\) to \(30/48.4=0.62\), and the tilt out of the plane grows from 32.0° to 38.3°.

Now add a 5 mT guide field at azimuth 30°. Numerical minimization over both angles gives a tilt of 28.8° before strain and 33.5° after it, while the azimuth stays at 30°. The guide field supplies the whole azimuthal energy, and its minimum does not depend on the tilt.

The shift of saturation field, \(2\Delta K/M_s=8.2\) mT, is more dependable than the two fields themselves. \(K\) is a small difference of large terms: a 1% change of the interface term is 6 kJ/m³, more than the whole strain effect. So close to compensation, a real film may also have an anisotropy term in \(m_z^4\) that is not small beside \(K\). It would change the tilts and both saturation fields, but not their difference, as long as it does not itself depend on strain.

## What does rotate the magnetization

Keep the film and the strain magnitude, but let \(e_{xx}=e_0\) and \(e_{yy}=-e_0\), with the 5 mT guide field \(b_g\) along \(x\). The in-plane energy is

\[
f=\text{const}+2Be_0\cos^2\phi-M_sb_g\cos\phi .
\]

Its derivative is \(\sin\phi\,(M_sb_g-4Be_0\cos\phi)\). Here \(B=-5.54\) MJ/m³, so \(2Be_0=4.43\) kJ/m³ is positive: \(x\) is compressed and becomes the hard axis. The minimum lies at

\[
\cos\phi=\frac{M_sb_g}{4Be_0}=\frac{5.00}{8.86}=0.564,\qquad\phi=\pm55.7^\circ .
\]

Equal strain of the same magnitude gives 0°. A guide field above 8.9 mT would hold the magnetization along \(x\) even under the unequal strain.

For strain alone to turn the magnetization of this isotropic film within the plane, the actuator must therefore deliver unequal in-plane principal strains. An in-plane electric field along the polarization of a ceramic does so, because the response along the field differs from that across it. Suitably cut piezoelectric crystals also do so. The strain energy has period 180° in \(\phi\), so static strain selects an axis, not one of its two senses. Choosing the sense needs a field, another torque or controlled dynamics.

## When equal strain seems to cause rotation

**Imperfect equality.** Clamps, electrode edges and plate defects make the two strains differ. A 5% difference is 20 ppm here, with energy \(5.54\ \text{MJ/m}^3\times20\times10^{-6}=0.11\) kJ/m³. Against the 5 mT guide field at 45° to the strain axes, the deflection is about \(0.11/5.0=0.022\) rad, or 1.3°. It grows as the guide field is reduced. With no guide field and no other in-plane anisotropy, even a small imbalance selects the axis, provided the patch stays nearly uniformly magnetized in the plane and the imbalance energy over the whole patch is well above \(k_BT\). For 20 ppm at 300 K that ratio is about 30 in a disc 1 µm wide, and it falls with the area. Uniformity is the harder condition. In the 1 µm disc the uniform state costs about 600 \(k_BT\) in edge demagnetizing energy, while a vortex, which selects no axis, costs about 200 \(k_BT\); the nearly uniform state is then at best metastable at zero field. A disc 100 nm wide prefers the normal instead, because of the edge term given below.

**Tilt combined with another anisotropy.** Suppose the film has an easy axis along \(x\), with energy \(-K_um_x^2\), and a guide field along \(y\). At fixed \(\theta\) the azimuthal energy is

\[
-K_u\sin^2\theta\cos^2\phi-M_sb_g\sin\theta\sin\phi .
\]

Its derivative vanishes, away from \(\cos\phi=0\), when

\[
\sin\phi=\frac{M_sb_g}{2K_u\sin\theta}.
\]

This is the minimum while the right side is below one. Take \(K_u=2.0\) kJ/m³ and \(b_g=2.0\) mT. With \(\mathbf m\) in the plane, \(\sin\phi=0.5\) and \(\phi=30^\circ\), with or without equal strain. With a 30 mT normal field, minimization over both angles gives 35.1° before strain and 37.6° after. Strain exerts no torque about the normal. It changes \(\theta\), which shifts the balance between the other two torques.

**A crystal axis in the plane.** Isotropy can fail. In a cubic crystal the coupling has separate constants, \(B_1\) for the terms \(e_{ii}(m_i^2-\tfrac13)\) and \(B_2\) for the terms \(2e_{ij}m_im_j\) with \(i<j\). Let the film normal be \(\mathbf n=[110]/\sqrt2\), and write the strain as \(e_0\delta_{ij}+Dn_in_j\). The first part gives a normal stress \((c_{11}+2c_{12})e_0\). The second has \(xx\), \(yy\) and \(xy\) components all equal to \(D/2\), and gives a normal stress \(D(c_{11}+c_{12}+2c_{44})/2\). The free surface requires their sum to vanish:

\[
D=-\frac{2e_0(c_{11}+2c_{12})}{c_{11}+c_{12}+2c_{44}} .
\]

For \(\mathbf m\) along \([1\bar10]\), \(m_x^2=m_y^2=\tfrac12\) and \(m_xm_y=-\tfrac12\). For \([001]\) these products vanish. The energy of the first direction minus that of the second is \(D(B_1-B_2)/2\), apart from terms independent of \(e_0\). Choose round parameters \(c_{11},c_{12},c_{44}=250,150,100\) GPa and \(B_1,B_2=-5,+5\) MJ/m³. At −400 ppm, \(D=7.33\times10^{-4}\) and the difference is −3.7 kJ/m³. Equal strain then does select an in-plane axis. With \(B_1=B_2\) the effect disappears. It is also absent in this coupling for a (001) film, where in-plane \(\mathbf m\) gives \(B_1e_0(m_x^2+m_y^2)\), a constant.

## From the model to a device

The parameters are typical in order of magnitude, but 400 V is far above logic voltages. A thinner plate needs less voltage for the same field. A continuous piezoelectric film on a thick, stiff substrate is a different case, because the substrate suppresses most of its lateral strain. The drive is about one fifth of a rough breakdown field of 0.1 MV/cm. The largest uncertainties in \(\Delta K\) are probably strain transfer and the magnetostriction of so thin a film, where surfaces contribute. \(\Delta K\) is proportional to both, so halving either halves the 4.1 kJ/m³. Charge accumulated at a magnetic interface can also change its anisotropy; the model leaves this out. If the film itself served as the electrode touching the PZT, this change could, on a rough estimate, equal the strain term or be up to about ten times larger. A separate metal electrode between them screens it.

Other omissions can be sized for this film:

- A 10 K temperature change with a 5 ppm/K expansion mismatch gives 50 ppm of equal strain. Through strain alone this changes \(K\) by 0.5 kJ/m³, one eighth of the voltage effect, and it too leaves the azimuth alone. Warming also lowers \(M_s\) and the interface anisotropy. A 1% fall of \(M_s\), plausible for 10 K, lowers the demagnetizing energy by about 12.5 kJ/m³, and the loss of interface anisotropy acts the other way. The net change can rival the voltage effect, so the temperature must be held steady.
- The voltage strain shrinks the film's volume by 457 ppm. At fixed magnetic moment \(M_s\) rises by the same fraction. The shift of the saturation field then falls from 8.2 to 7.7 mT if the interface energy per atom is fixed, or to 6.7 mT if the interface energy per unit area is fixed.
- The order-\(B^2\) terms vary by 0.06 kJ/m³ over all directions. Including them moves the strained tilt at 30 mT from 38.3° to 38.4°.
- For a uniformly magnetized patch 10 µm wide in the 5 mT guide field, with volume \(V\), the thermal azimuthal spread \(\sqrt{k_BT/(M_sb_gV)}\) is 0.15° at 300 K.
- For a thin disc of diameter \(d\), the edges lower the normal demagnetizing factor from one by about \((2t/\pi d)[\ln(4d/t)-\tfrac12]\), and raise \(K\) by \(\tfrac34\mu_0M_s^2\) times this amount. That is 0.9 kJ/m³ for the 10 µm patch. At 100 nm it is about 46 kJ/m³, more than \(|K|\) itself, and must be included.

Driving \(K\) to zero would take about \(-400\times28.3/4.11\approx-2750\) ppm in this model. If \(d_{31}\) kept its stated value at all fields, that would need 0.14 MV/cm, above the rough breakdown field, which would limit the strain to about −2000 ppm. The response of a real ceramic is not linear over so wide a range, so this limit is only a rough guide. With the values taken here, strain alone therefore cannot switch the film to the normal: at −2000 ppm \(K\) is still −7.7 kJ/m³. An interface term only 1.3% larger would bring that to zero, so a real film must be judged from its measured \(K\). These figures leave out the volume effect listed above. With it, zero \(K\) needs about −3000 to −3400 ppm, \(K\) at −2000 ppm is −9.3 to −11.7 kJ/m³, and the interface term must be 1.5 to 1.9% larger. Uniform magnetization becomes doubtful before \(K\) reaches zero. An out-of-plane component that alternates with wave number \(k\) lowers its demagnetizing cost to a fraction \((1-e^{-kt})/(kt)\) of the uniform value, but costs exchange energy \(Ak^2\), both per unit \(m_z^2\). With \(A=15\) pJ/m, numerical minimization over \(k\) gives a largest net gain of 3.6 kJ/m³, at a wavelength near 400 nm. Once \(|K|\) falls below this, at about −2400 ppm (−2600 to −3000 ppm with the volume effect), the uniform in-plane state is unstable at zero field. A design that switches between plane and normal needs a domain calculation there.

Two measurements separate the effects. The shift of the perpendicular saturation field gives the total change of \(K\), if the change of \(M_s\) is negligible. To read the strain term \(\Delta K\) from it, interface charging, heating and the volume effect listed above must also be small or corrected for. In-plane magnetization loops at several azimuths, with and without voltage, show any strain imbalance: the 20 ppm difference above corresponds to an in-plane anisotropy field of \(2\times0.11/1.0=0.22\) mT in the units used here. If the voltage makes the loops of an isotropic film depend on azimuth, unequal in-plane strain is the first cause to suspect.
